# Elastic anomalies from linear-quadratic and bilinear strain coupling

## Premises and conventions

A homogeneous crystal is described by a dimensionless scalar order parameter $\eta$. Its equilibrium is the minimum of a Landau free energy, and fluctuations are omitted. A symmetry operation of the symmetric phase ($\eta=0$) reverses the sign of $\eta$.

Two small strains are retained: the volume strain $e$, which this operation leaves unchanged, and a shear strain $u$, which transforms like $\eta$. The products $e\eta^2$ and $u\eta$ are then invariant, whereas $e\eta$ and $u\eta^2$ change sign and are excluded. The free energy per unit reference volume is taken to be

$$
f=\frac{A}{2}\eta^2+\frac{b}{4}\eta^4+\frac{c}{6}\eta^6+\frac{K_0}{2}e^2+\frac{G_0}{2}u^2+\lambda e\eta^2+\mu u\eta . \tag{1}
$$

Here $\lambda$ is the **linear-quadratic** coupling, $\mu$ is the **bilinear** coupling, and $K_0$ and $G_0$ are the bare moduli, which apply at fixed $\eta$. Setting $\mu=0$ or $\lambda=0$ gives the case of a single coupling. The further premises are:

- $A=a(T-T_0)$ with $a>0$. The other coefficients depend on neither temperature nor stress.
- $b$, $K_0$ and $G_0$ are positive, and $c\ge 0$. If $b\le 2\lambda^2/K_0$, then $c>0$ is required.
- The crystal is held at a pressure $P$, positive in compression, and at a shear stress $\tau$ conjugate to $u$. Equilibrium minimises $g=f+Pe-\tau u$ with respect to $\eta$, $e$ and $u$.
- The moduli are static and isothermal. The order parameter follows the stress within a single domain, that is, on one branch of minima.

The bulk and shear moduli are defined, at $\tau=0$, by

$$
\frac1K=-\left(\frac{\partial e}{\partial P}\right)_{T,\tau},\qquad
\frac1G=\left(\frac{\partial u}{\partial \tau}\right)_{T,P}. \tag{2}
$$

Three abbreviations are used throughout:

$$
\Delta=\frac{\mu^2}{G_0},\qquad b^\ast=b-\frac{2\lambda^2}{K_0},\qquad r=A-\Delta-\frac{2\lambda P}{K_0}. \tag{3}
$$

## Statement

Under these premises the following results hold at $\tau=0$.

**I. Strains.** The equilibrium strains are

$$
e=-\frac{P+\lambda\eta^2}{K_0},\qquad u=-\frac{\mu\eta}{G_0}. \tag{4}
$$

The spontaneous part of $e$ is quadratic in the order parameter, and $u$ is linear in it.

**II. Position and order of the transition.** For $b^\ast\ge0$ the transition is continuous and occurs at $r=0$. At $P=0$ this condition defines the temperature

$$
T_c=T_0+\frac{\mu^2}{aG_0}. \tag{5}
$$

For $b^\ast<0$ the transition is of first order. It occurs at $r=3b^{\ast2}/(16c)$, where $\eta^2$ jumps from zero to $-3b^\ast/(4c)$.

**III. Step from the linear-quadratic coupling.** In the symmetric phase $K=K_0$. In the ordered phase

$$
K=K_0-\frac{2\lambda^2}{b+2c\eta^2}. \tag{6}
$$

At a continuous transition $K$ therefore drops abruptly from $K_0$ to $K_0-2\lambda^2/b$.

**IV. Softening from the bilinear coupling.** In the symmetric phase at $P=0$

$$
G=G_0\,\frac{T-T_c}{T-T_0}. \tag{7}
$$

For $\mu\ne0$ and a continuous transition, $G$ falls to zero as $T$ approaches $T_c$. For $c=0$ it recovers in the ordered phase according to

$$
G=G_0\,\frac{2(T_c-T)}{2(T_c-T)+(T_c-T_0)}. \tag{8}
$$

## Proof

### Step 1. Elimination of the strains

The potential $g$ is quadratic in each strain. Completing the squares gives

$$
\frac{K_0}{2}e^2+(P+\lambda\eta^2)e=\frac{K_0}{2}\left(e+\frac{P+\lambda\eta^2}{K_0}\right)^2-\frac{(P+\lambda\eta^2)^2}{2K_0},
$$

$$
\frac{G_0}{2}u^2-(\tau-\mu\eta)u=\frac{G_0}{2}\left(u-\frac{\tau-\mu\eta}{G_0}\right)^2-\frac{(\tau-\mu\eta)^2}{2G_0}.
$$

Since $K_0$ and $G_0$ are positive, the minimum at given $\eta$ lies where both large brackets vanish:

$$
e=-\frac{P+\lambda\eta^2}{K_0},\qquad u=\frac{\tau-\mu\eta}{G_0}. \tag{9}
$$

At $\tau=0$ this is statement I.

The two remainders are now expanded. The first contributes $-\lambda P\eta^2/K_0$ and $-\lambda^2\eta^4/(2K_0)$, and the second contributes $-\Delta\eta^2/2$ and $\mu\tau\eta/G_0$. Collecting powers of $\eta$ with the abbreviations (3) gives

$$
g=g_0+\frac r2\eta^2+\frac{b^\ast}{4}\eta^4+\frac c6\eta^6+\frac{\mu\tau}{G_0}\eta ,\qquad
g_0=-\frac{P^2}{2K_0}-\frac{\tau^2}{2G_0}. \tag{10}
$$

Thus the linear-quadratic coupling lowers the quartic coefficient, and the bilinear coupling lowers the quadratic one, whatever the signs of $\lambda$ and $\mu$. The condition $\partial g/\partial\eta=0$ is the equation of state

$$
r\eta+b^\ast\eta^3+c\eta^5+\frac{\mu\tau}{G_0}=0. \tag{11}
$$

### Step 2. The equilibrium order parameter

At $\tau=0$, equation (11) is solved by $\eta=0$ and by the roots of

$$
r+b^\ast\eta^2+c\eta^4=0. \tag{12}
$$

**Case $b^\ast\ge0$.** For $r\ge0$, the difference $g-g_0$ in (10) is positive at every $\eta\neq0$, so the crystal is in the symmetric phase. For $r<0$, the point $\eta=0$ is a maximum. The left side of (12) then rises monotonically with $\eta^2$ from the negative value $r$, so there is one positive root $\eta^2$. This root tends to zero as $r\to0$, which makes the transition continuous. For $c=0$ it is

$$
\eta^2=-\frac{r}{b^\ast}. \tag{13}
$$

At $P=0$, definition (3) reads $r=a(T-T_0)-\Delta=a(T-T_c)$, with $T_c$ given by (5).

**Case $b^\ast<0$.** Here $c>0$, and (10) at $\tau=0$ can be rearranged as

$$
g-g_0=\frac{\eta^2}{2}\left[r-\frac{3b^{\ast2}}{16c}+\frac c3\left(\eta^2+\frac{3b^\ast}{4c}\right)^2\right]. \tag{14}
$$

For $r>3b^{\ast2}/(16c)$ the square bracket is positive, and $\eta=0$ is the global minimum. At $r=3b^{\ast2}/(16c)$ the bracket vanishes at $\eta^2=-3b^\ast/(4c)$, so this ordered state has the same potential as the symmetric one. For smaller $r$ the ordered state lies lower. The order parameter therefore jumps, which completes statement II.

### Step 3. Response to stress

Let $R$ be the curvature of the reduced potential (10) at the equilibrium point:

$$
R=\frac{\partial^2g}{\partial\eta^2}=r+3b^\ast\eta^2+5c\eta^4 .
$$

In the ordered phase $r$ can be eliminated with (12). Hence

$$
R=r\quad\text{(symmetric phase)},\qquad R=2\eta^2\,(b^\ast+2c\eta^2)\quad\text{(ordered phase)}. \tag{15}
$$

For $b^\ast\ge0$ both expressions are positive on their own sides of the transition. For $b^\ast<0$ the symmetric phase has $r>0$. The ordered minimum is then the larger root $\eta^2$ of (12), for which $b^\ast+2c\eta^2=\sqrt{b^{\ast2}-4cr}>0$. Division by $R$ is therefore allowed everywhere except at a continuous transition itself.

Differentiating (11) with respect to $P$, with $\partial r/\partial P=-2\lambda/K_0$, and with respect to $\tau$ gives

$$
\frac{\partial\eta}{\partial P}=\frac{2\lambda\eta}{K_0R},\qquad
\frac{\partial\eta}{\partial\tau}=-\frac{\mu}{G_0R}.
$$

These derivatives enter when the strains (9) are differentiated according to (2):

$$
\frac1K=\frac1{K_0}+\frac{4\lambda^2\eta^2}{K_0^2R},\qquad
\frac1G=\frac1{G_0}+\frac{\mu^2}{G_0^2R}.
$$

The added compliances are non-negative, so relaxation of the order parameter cannot stiffen the crystal. Inversion gives

$$
K=K_0\,\frac{R}{R+4\lambda^2\eta^2/K_0},\qquad G=G_0\,\frac{R}{R+\Delta}. \tag{16}
$$

### Step 4. The step in the bulk modulus

In the symmetric phase $\eta=0$, and (16) gives $K=K_0$. In the ordered phase, (15) and the definition of $b^\ast$ give

$$
R+\frac{4\lambda^2\eta^2}{K_0}=2\eta^2\,(b+2c\eta^2).
$$

The factor $2\eta^2$ cancels between numerator and denominator of (16), leaving

$$
K=K_0\,\frac{b^\ast+2c\eta^2}{b+2c\eta^2}=K_0-\frac{2\lambda^2}{b+2c\eta^2}.
$$

This is statement III. Because of the cancellation, the reduction of $K$ stays finite as $\eta\to0$. The limiting modulus is $K_0-2\lambda^2/b=K_0b^\ast/b$. It reaches zero at $b^\ast=0$, the tricritical point that separates continuous from first-order transitions.

### Step 5. The softening of the shear modulus

In the symmetric phase at $P=0$, one has $R=a(T-T_c)$ and $R+\Delta=a(T-T_0)$. Inserting these in (16) gives (7).

In the ordered phase with $c=0$, equations (13) and (15) give $R=-2r=2a(T_c-T)$. With $\Delta=a(T_c-T_0)$, equation (16) becomes (8). This proves statement IV.

## Corollary: a transition driven by pressure

Let the temperature be fixed, with $A>\Delta>0$, $\lambda>0$, $b^\ast>0$ and $c=0$. The crystal is then in the symmetric phase at $P=0$, and compression lowers $r$:

$$
r=\frac{2\lambda}{K_0}(P_c-P),\qquad P_c=\frac{K_0(A-\Delta)}{2\lambda},\qquad P_0=\frac{K_0A}{2\lambda}. \tag{17}
$$

The transition occurs at $P_c$, and $P_0$ is the pressure at which it would occur for $\mu=0$. Since $\Delta=2\lambda(P_0-P_c)/K_0$, equations (15) and (16) give

$$
G=G_0\,\frac{P_c-P}{P_0-P}\quad(P<P_c),\qquad
G=G_0\,\frac{2(P-P_c)}{2(P-P_c)+(P_0-P_c)}\quad(P>P_c). \tag{18}
$$

At $P_c$ the slope $dG/dP$ changes from $-G_0/(P_0-P_c)$ to $2G_0/(P_0-P_c)$. Above $P_c$, equations (13) and (6) give

$$
\eta^2=\frac{2\lambda(P-P_c)}{K_0b^\ast},\qquad K=K_0-\frac{2\lambda^2}{b}. \tag{19}
$$

## Illustration: a model of the rutile to CaCl₂-type transition of SnO₂

**Model.** Let $e_1$ and $e_2$ be the normal strains along the two equivalent edges of the tetragonal rutile cell, and $e_3$ the strain along the fourfold axis. The CaCl₂-type phase is modelled as the orthorhombic distortion with $e_1\neq e_2$. The fourfold operation exchanges $e_1$ and $e_2$, so the strains of (1) are

$$
u=e_1-e_2,\qquad e=e_1+e_2+e_3 .
$$

The order parameter is taken to transform like $u$ and to couple to the strains through the two terms in (1). The assumed parameters of the model are $A=$ 10 GPa, $b=$ 400 GPa, $\lambda=$ 60 GPa, $\mu=$ 15 GPa and $c=0$.

The compiled elastic constants of rutile-type SnO₂ (Oses 2018, temperature not stated) are $C_{11}=$ 261.7 GPa, $C_{12}=$ 177.2 GPa, $C_{13}=$ 155.5 GPa and $C_{33}=$ 449.6 GPa. They are identified with the static constants of the model at $P=0$, with $\eta$ relaxed.

**Reduction to two strains.** With $s=e_1+e_2$ and $M=(C_{11}+C_{12})/2$, the tetragonal elastic energy of the normal strains is

$$
\begin{aligned}
w&=\tfrac12C_{11}(e_1^2+e_2^2)+C_{12}e_1e_2+C_{13}(e_1+e_2)e_3+\tfrac12C_{33}e_3^2\\
&=\tfrac12Ms^2+C_{13}se_3+\tfrac12C_{33}e_3^2+\tfrac14(C_{11}-C_{12})u^2 .
\end{aligned}
$$

Neither the pressure nor the couplings depend on how $e$ is divided between $s$ and $e_3$. One may therefore put $s=e-e_3$ and minimise over $e_3$, which gives $e_3=(M-C_{13})e/(M+C_{33}-2C_{13})$. The first three terms then reduce to $K_0e^2/2$, with

$$
K_0=\frac{MC_{33}-C_{13}^2}{M+C_{33}-2C_{13}} .
$$

This is the bare modulus, because $K=K_0$ in the symmetric phase. Its value is 208 GPa.

The last term of $w$ gives the relaxed shear modulus at zero pressure, $G(0)=(C_{11}-C_{12})/2=$ 42.25 GPa. At $P=0$, equation (16) with $R=A-\Delta$ gives $G(0)=G_0-\mu^2/A$. The bare shear modulus of the model is thus $G_0=$ 64.75 GPa.

**Results.** The following values rest on the assumed parameters and are those of the model. The renormalised quartic coefficient is $b^\ast=$ 365 GPa. It is positive, so the transition is continuous. With $\Delta=$ 3.47 GPa, equation (17) gives $P_0=$ 17.3 GPa and $P_c=$ 11.3 GPa. Equations (4), (18) and (19) give the table, in which the two signs of $\eta$ correspond to the two orthorhombic domains.

| $P$ (GPa) | $\lvert\eta\rvert$ | $-e$ (%) | $\lvert u\rvert$ (%) | $K$ (GPa) | $G$ (GPa) |
|---|---|---|---|---|---|
| 0 | 0 | 0 | 0 | 208 | 42.25 |
| 5 | 0 | 2.40 | 0 | 208 | 33.1 |
| 10 | 0 | 4.81 | 0 | 208 | 11.6 |
| 13 | 0.0516 | 6.33 | 1.20 | 190 | 23.3 |
| 16 | 0.0860 | 7.90 | 1.99 | 190 | 39.4 |

The bilinear coupling lowers the transition pressure by 6.02 GPa and takes the shear modulus to zero at $P_c$, where $dG/dP$ changes from −10.7 to 21.5. At the same pressure the linear-quadratic coupling lowers the bulk modulus by the step $2\lambda^2/b=$ 18 GPa, which is 8.65 % of $K_0$.